# How a graded impedance layer reflects long and short acoustic waves: a numerical check

```python
"""
Result under test: a graded acoustic layer reflects like an abrupt interface
when it is thin against the wavelength, and hardly at all when it is thick.
For constant stiffness C and density
    rho(x) = rho1 + (rho2-rho1)/(1+exp(-x/a))
the energy reflectivity at normal incidence is
    R = sinh(pi a (k2-k1))^2 / sinh(pi a (k2+k1))^2,   k = omega/c.
Symbols: c speed, Z = sqrt(rho C) impedance, v velocity, p minus stress,
r = amplitude ratio (p - Z v)/(p + Z v), time factor exp(-i omega t).
Units: nm, ps, THz, g/cm3, km/s = nm/ps, GPa = (g/cm3)(km/s)^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.special import expit

# ---------- inputs of the example (rough or model values) ----------
rho1, c1 = 4.8, 4.6            # roughly InP, longitudinal
rho2 = 4 * rho1                # model heavy contact, same stiffness
a = 1.0                        # grading length, nm
spacing = 0.3                  # atomic spacing, nm
temperature = 300.0            # K
conductivity = 70.0            # W/(m K), rough, light side
stiff = rho1 * c1**2
c2 = np.sqrt(stiff / rho2)
Z1, Z2 = rho1 * c1, rho2 * c2
R0 = ((Z2 - Z1) / (Z2 + Z1))**2


def density(x):
    return rho1 + (rho2 - rho1) * expit(x / a)


def wave_numbers(f):
    return 2 * np.pi * f / c1, 2 * np.pi * f / c2


def R_formula(f, s=0.0):
    """s = sin^2 of the angle of incidence on the light side."""
    k1, k2 = wave_numbers(f)
    n1, n2 = k1 * np.sqrt(1 - s), np.sqrt(k2**2 - s * k1**2)
    return (np.sinh(np.pi*a*(n2 - n1)) / np.sinh(np.pi*a*(n2 + n1)))**2


def direct_r(omega, rho, C, left, right):
    """Integrate Newton's and Hooke's laws back from the outgoing wave."""
    def rhs(x, y):
        return [1j * omega * y[1] / C(x), 1j * omega * rho(x) * y[0]]
    start = np.array([1.0, np.sqrt(rho(right) * C(right))], complex)
    sol = solve_ivp(rhs, (right, left), start, method="DOP853",
                    rtol=1e-11, atol=1e-12)
    v, p = sol.y[:, -1]
    z = np.sqrt(rho(left) * C(left))
    return (p - z * v) / (p + z * v)


def direct_R_example(f, s=0.0):
    # for a scalar displacement (SH-like wave) at constant stiffness,
    # a fixed transverse wave number acts as a lowered density
    return abs(direct_r(2*np.pi*f, lambda x: density(x) - s * rho1,
                        lambda x: stiff, -30 * a, 30 * a))**2


# ---------- closed formula against direct integration ----------
for f in (0.01, 0.1, 0.2, 0.5, 1.0):
    assert abs(direct_R_example(f) / R_formula(f) - 1) < 1e-3
assert abs(direct_R_example(0.1, 0.6) / R_formula(0.1, 0.6) - 1) < 1e-4

# long waves: abrupt value and its quadratic correction
f = 0.002
k1, k2 = wave_numbers(f)
deficit = 1 - direct_R_example(f) / R0
assert abs(deficit / (4 * np.pi**2 * a**2 * k1 * k2 / 3) - 1) < 0.01
# short waves: exponential law set by the smaller wave number
slope = np.log(direct_R_example(0.5) / direct_R_example(0.8))
expected = 4 * np.pi * a * (wave_numbers(0.8)[0] - wave_numbers(0.5)[0])
assert abs(slope / expected - 1) < 0.01


# ---------- general finite layer, density and stiffness both vary ----------
def step(x):
    return x**3 * (10 - 15 * x + 6 * x**2)


def gen_rho(x):
    return np.exp(1.2 * step(x))


def gen_C(x):
    return np.exp(0.4 * step(x)**2)


def gen_c(x):
    return np.sqrt(gen_C(x) / gen_rho(x))


def gen_g(x):                  # half the slope of ln Z in x
    return 0.5 * (0.6 + 0.4 * step(x)) * 30 * x**2 * (1 - x)**2


def gen_r(omega):
    return direct_r(omega, gen_rho, gen_C, 0.0, 1.0)


for omega in (0.5, 3.0, 10.0):
    ric = solve_ivp(lambda x, r: -2j * omega * r / gen_c(x)
                    - gen_g(x) * (1 - r**2), (1.0, 0.0), [0j],
                    method="DOP853", rtol=1e-10, atol=1e-12).y[0, -1]
    assert abs(ric - gen_r(omega)) < 1e-7
gen_R0 = np.tanh(0.4)**2       # half of ln(Z2/Z1) = 0.8
ratio = (gen_R0 - abs(gen_r(0.04))**2) / (gen_R0 - abs(gen_r(0.02))**2)
assert abs(ratio - 4) < 0.04
xs = np.linspace(0, 1, 20001)
gam = gen_c(xs) * gen_g(xs)
variation = np.sum(abs(np.diff(gam)))
gam_sq = quad(lambda x: gen_c(x) * gen_g(x)**2, 0, 1)[0]
for omega in (8.0, 16.0, 32.0):
    bound = (variation + 2 * gam_sq) / omega
    assert bound < np.sqrt(gen_R0) and abs(gen_r(omega)) <= bound
# first jump in the third derivative of ln Z: amplitude falls as omega^-3
omega = 200.0
duration = quad(lambda x: 1 / gen_c(x), 0, 1)[0]
j_left, j_right = 18.0, 30.0 * gen_c(1.0)**3
tail = (j_right*np.exp(2j*omega*duration) - j_left) / (2j*omega)**3
assert abs(gen_r(omega) - tail) < 0.03*(j_left + j_right)/(2*omega)**3

# linear ramp of ln Z: kinks at its ends, power-law reflection
gamma = 0.5 * np.log(2.0)
for omega in (0.1, 2.0, 7.0, 20.0):
    q = np.sqrt(complex(omega**2 - gamma**2))
    sn = (np.sin(q)**2).real
    ramp = gamma**2 * sn / ((q**2).real + gamma**2 * sn)
    num = abs(direct_r(omega, lambda x: np.exp(2*gamma*x),
                       lambda x: np.exp(2*gamma*x), 0.0, 1.0))**2
    assert abs(num - ramp) < 1e-8


# ---------- cause: phases of the echoes, not smallness of the steps ----------
def staircase_R(phase, steps=12):
    z = Z1 * (Z2 / Z1)**(np.arange(steps + 1) / steps)
    y = np.array([1.0, z[-1]], complex)
    for zj in z[-2:0:-1]:
        cs, sn = np.cos(phase), np.sin(phase)
        y = np.array([[cs, -1j*sn/zj], [-1j*zj*sn, cs]]) @ y
    return abs((y[1] - z[0]*y[0]) / (y[1] + z[0]*y[0]))**2


R_half, R_other = staircase_R(np.pi), staircase_R(0.4 * np.pi)
assert abs(R_half - R0) < 1e-10 and R_other < 0.01 * R0

# ---------- sum of single echoes for the example ----------
xg = np.linspace(-30 * a, 30 * a, 60001)
travel = cumulative_trapezoid(np.sqrt(density(xg) / stiff), xg, initial=0)
fr = expit(xg / a)
half_slope = 0.25 * (rho2 - rho1) * fr * (1 - fr) / a / density(xg)


def echo_sum_R(f):
    wave = half_slope * np.exp(4j * np.pi * f * travel)
    return abs(np.trapezoid(wave, xg) if hasattr(np, "trapezoid")
               else np.trapz(wave, xg))**2


G = 0.5 * np.log(Z2 / Z1)
freqs = (0.01, 0.03, 0.1, 0.2, 0.3, 0.5, 1.0)
for f in freqs:
    gap = abs(np.sqrt(echo_sum_R(f)) - np.sqrt(R_formula(f)))
    assert gap <= G - np.tanh(G) + 1e-6


# ---------- atomic chain: equal springs, graded or abrupt masses ----------
def chain_R(f, d, graded):
    f = np.atleast_1d(np.asarray(f, float))
    w = (2 * np.pi * f * d)**2 / stiff
    n = int(round(30 * a / d))
    x = np.arange(-n, n + 1) * d
    rho = density(x) if graded else np.where(x < 0, rho1, rho2)
    q1 = np.arccos(1 - w * rho1 / 2 + 0j)
    q2 = np.arccos(1 - w * rho2 / 2 + 0j)
    q2 = np.where(q2.imag < 0, q2.conj(), q2)
    u, u_next = np.ones_like(q2), np.exp(1j * q2)
    for m in rho[::-1]:
        u, u_next = (2 - w * m) * u - u_next, u
    back = u * np.exp(1j * q1) - u_next
    forth = u_next - u * np.exp(-1j * q1)
    return abs(back / forth)**2


assert abs(chain_R(0.3, 0.02, True)[0] / R_formula(0.3) - 1) < 0.01
cut1, cut2 = c1 / (np.pi * spacing), c2 / (np.pi * spacing)
assert abs(chain_R(1.2 * cut2, spacing, True)[0] - 1) < 1e-8
band = (np.arange(400) + 0.5) / 400 * cut2
T_chain_abrupt = 1 - chain_R(band, spacing, False).mean()
T_chain_graded = 1 - chain_R(band, spacing, True).mean()
assert T_chain_graded > T_chain_abrupt

# ---------- other neglected effects ----------
# small sphere with density contrast: phase shift against Born formula
eps, kr = 1.5, 0.02
kin = kr * np.sqrt(1 + eps)
shift = np.arctan(kr / kin * np.tan(kin)) - kr
sigma = 4 * np.pi * np.sin(shift)**2 / kr**2       # in radius^2
volume = 4 * np.pi / 3
assert abs(sigma / (kr**4 * eps**2 * volume**2 / (4*np.pi)) - 1) < 0.01


def alloy_loss(f):
    """Integrate (number density)*(mean cross-section) over the layer."""
    def rate(x):
        h = expit(x / a)
        var = h * (1 - h) * ((rho2 - rho1) / density(x))**2
        k = 2 * np.pi * f * np.sqrt(density(x) / stiff)
        return spacing**3 * var * k**4 / (4 * np.pi)
    return quad(rate, -30 * a, 30 * a, points=[0.0], limit=200)[0]


k1, k2 = wave_numbers(1.0)
closed = a * spacing**3 * (k2**2 - k1**2)**2 / (4 * np.pi)
assert abs(alloy_loss(1.0) / closed - 1) < 1e-6


def abrupt_T(s):
    n1, n2 = np.sqrt(1 - s), np.sqrt((c1 / c2)**2 - s)
    return 1 - ((n2 - n1) / (n2 + n1))**2


T_angle_abrupt = quad(abrupt_T, 0, 1)[0]
T_angle_graded = quad(lambda s: 1 - R_formula(1.0, s), 0, 1, limit=200)[0]
heat_cap = 3 * const.k / (spacing * 1e-9)**3       # J/(m3 K)
mfp = 3 * conductivity / (heat_cap * c1 * 1e3) * 1e9
width = 2 * np.log(9) * a
assert abs(expit(width/2/a) - 0.9) < 1e-12
f_half = brentq(lambda f: R_formula(f) - R0 / 2, 0.001, 1.0)

# ---------- output ----------
print(f"light side: density {rho1:.1f} g/cm3, speed {c1:.2f} km/s")
print(f"heavy side: density {rho2:.1f} g/cm3, speed {c2:.2f} km/s")
print(f"common stiffness {stiff:.1f} GPa")
print(f"impedances Z1, Z2: {Z1:.2f}, {Z2:.2f} (1e6 kg/m2/s)")
print(f"grading length a {a:.2f} nm, 10-90% width {width:.2f} nm")
print(f"abrupt interface: R0 {R0:.4f}, T0 {1-R0:.4f}")
print("f (THz), wavelength light side (nm), R, T, R from echo sum:")
for f in freqs:
    print(f"  {f:.2f}  {c1/f:7.1f}  {R_formula(f):.3e}  "
          f"{1-R_formula(f):.5f}  {echo_sum_R(f):.3e}")
print(f"R = R0/2 at {f_half:.4f} THz, wavelength {c1/f_half:.1f} nm")
print(f"  10-90% width / that wavelength: {width*f_half/c1:.3f}")
print(f"G {G:.4f}, tanh G {np.tanh(G):.4f}, gap {G-np.tanh(G):.4f}")
print(f"12-step staircase, half-wave layers: R {R_half:.4f}")
print(f"12-step staircase, phase 0.4 pi per layer: R {R_other:.2e}")
print(f"atomic spacing {spacing:.2f} nm")
print(f"chain cut-offs light, heavy: {cut1:.2f}, {cut2:.2f} THz")
print("chain: f (THz), R abrupt, R graded:")
for f in (0.5, 1.0, 2.0):
    print(f"  {f:.1f}  {chain_R(f, spacing, False)[0]:.4f}  "
          f"{chain_R(f, spacing, True)[0]:.3e}")
print("chain mean T from zero to heavy cut-off, normal incidence:")
print(f"  abrupt {T_chain_abrupt:.4f}, graded {T_chain_graded:.4f}, "
      f"ratio {T_chain_graded/T_chain_abrupt:.3f}")
print(f"temperature {temperature:.0f} K, kT/h "
      f"{const.k*temperature/const.h/1e12:.2f} THz")
print("flux-averaged T over angles from light side at 1 THz, SH-like wave:")
print(f"  abrupt {T_angle_abrupt:.4f}, graded {T_angle_graded:.4f}")
print(f"critical angle from heavy side "
      f"{np.degrees(np.arcsin(c2/c1)):.1f} degrees")
print(f"  share of isotropic flux beyond it {1-(c2/c1)**2:.3f}")
print(f"alloy scattering in layer at 0.5 THz {alloy_loss(0.5):.4f}")
print(f"alloy scattering in layer at 1.0 THz {alloy_loss(1.0):.4f}")
print(f"rough conductivity, light side {conductivity:.0f} W/(m K)")
print(f"rough heat capacity {heat_cap/1e6:.2f} J/(cm3 K)")
print(f"rough mean free path {mfp:.0f} nm, width/path {width/mfp:.2f}")
print("verified")
```

Running it gives:

```
light side: density 4.8 g/cm3, speed 4.60 km/s
heavy side: density 19.2 g/cm3, speed 2.30 km/s
common stiffness 101.6 GPa
impedances Z1, Z2: 22.08, 44.16 (1e6 kg/m2/s)
grading length a 1.00 nm, 10-90% width 4.39 nm
abrupt interface: R0 0.1111, T0 0.8889
f (THz), wavelength light side (nm), R, T, R from echo sum:
  0.01    460.0  1.106e-01  0.88943  1.195e-01
  0.03    153.3  1.063e-01  0.89367  1.143e-01
  0.10     46.0  6.988e-02  0.93012  7.217e-02
  0.20     23.0  2.198e-02  0.97802  2.158e-02
  0.30     15.3  4.957e-03  0.99504  4.781e-03
  0.50      9.2  1.823e-04  0.99982  1.755e-04
  1.00      4.6  3.511e-08  1.00000  3.444e-08
R = R0/2 at 0.1240 THz, wavelength 37.1 nm
  10-90% width / that wavelength: 0.118
G 0.3466, tanh G 0.3333, gap 0.0132
12-step staircase, half-wave layers: R 0.1111
12-step staircase, phase 0.4 pi per layer: R 3.20e-04
atomic spacing 0.30 nm
chain cut-offs light, heavy: 4.88, 2.44 THz
chain: f (THz), R abrupt, R graded:
  0.5  0.1159  1.798e-04
  1.0  0.1327  3.107e-08
  2.0  0.2725  4.349e-16
chain mean T from zero to heavy cut-off, normal incidence:
  abrupt 0.7997, graded 0.9937, ratio 1.243
temperature 300 K, kT/h 6.25 THz
flux-averaged T over angles from light side at 1 THz, SH-like wave:
  abrupt 0.7407, graded 0.9932
critical angle from heavy side 30.0 degrees
  share of isotropic flux beyond it 0.750
alloy scattering in layer at 0.5 THz 0.0042
alloy scattering in layer at 1.0 THz 0.0673
rough conductivity, light side 70 W/(m K)
rough heat capacity 1.53 J/(cm3 K)
rough mean free path 30 nm, width/path 0.15
verified
```
